# Tunnelling crossover temperature from an unstable saddle mode

## Question

A vibrational calculation at the saddle point of an atomic hop gives one unstable mode, reported as an imaginary frequency of magnitude $\tilde\nu=1000\ \mathrm{cm^{-1}}$. The Hessian was mass-weighted and included all the atoms that move. The barrier is $V_0=0.70$ eV and the moving particle is a proton.

Treat motion along the unstable mode as separable from the other modes, and take the reactants to be in thermal equilibrium, with incoming states continuous in energy. Energies are measured from the bottom of the reactant valley. Use $\hbar=1$ in the algebra, and write $\beta=1/(k_BT)$.

## (a) Thermal flux

**Express the thermal flux over the barrier through the transmission probability $P(E)$, and define its ratio $\kappa$ to the classical flux.**

**Answer.** An incoming state of momentum $p$ has velocity $v=dE/dp$ and Boltzmann weight $e^{-\beta E}$. One-dimensional phase space contributes $dp/(2\pi)$. Since $v\,dp=dE$, the unnormalised flux is

$$J=\int\frac{dp}{2\pi}\,v\,P\,e^{-\beta E}=\frac1{2\pi}\int_0^\infty P(E)\,e^{-\beta E}\,dE .$$

Classically $P=0$ below $V_0$ and $P=1$ above it, which gives $J_{\rm cl}=e^{-\beta V_0}/(2\pi\beta)$. Hence

$$\kappa=\frac{J}{J_{\rm cl}}=\beta e^{\beta V_0}\int_0^\infty P(E)e^{-\beta E}\,dE .$$

The reactant partition function also divides the rate. It does not depend on the integration energy $E$, so it cannot change which energies dominate the flux.

## (b) Tunnelling just below the top

**Find the leading semiclassical transmission at a depth $d=V_0-E$ below a parabolic barrier top.**

**Answer.** Under the barrier write $\psi=e^{-W(x)}$. The Schrödinger equation becomes

$$W'^2-W''=2m(V-E).$$

If the decay rate $W'$ changes little over one decay length, $W''$ can be dropped, so $W'=\sqrt{2m(V-E)}$. The amplitude falls by $\exp(-\int W'dx)$ between the turning points. The probability is its square:

$$P\simeq e^{-\theta},\qquad \theta(E)=2\int_{x_1}^{x_2}\sqrt{2m(V-E)}\,dx .$$

This requires $\theta\gg1$. An unstable mode of magnitude $\omega$ means $V=V_0-\tfrac12m\omega^2x^2$ near the saddle, so the square root is

$$p(x)=\sqrt{2md-m^2\omega^2x^2}.$$

The curve $\pm p(x)$ is an ellipse with semi-axes $\sqrt{2md}$ in $p$ and $\sqrt{2d/(m\omega^2)}$ in $x$. The exponent $2\int p\,dx$ is its area:

$$\theta=\pi\sqrt{2md}\,\sqrt{\frac{2d}{m\omega^2}}=\frac{2\pi d}{\omega}.$$

The mass has cancelled. It enters only through $\omega$, which the mass-weighted Hessian already supplies.

## (c) The crossover temperature

**Find the temperature at which deeper paths begin to win over paths near the top, and evaluate it.**

**Answer.** At depth $d$ the flux per unit energy is proportional to

$$e^{-\beta(V_0-d)}\,e^{-2\pi d/\omega}=e^{-\beta V_0}\exp\!\left[\left(\beta-\frac{2\pi}{\omega}\right)d\right].$$

Going deeper gains Boltzmann weight at the rate $\beta$ and loses transmission at the rate $2\pi/\omega$. When $\beta<2\pi/\omega$ the loss is larger and the top dominates. When $\beta>2\pi/\omega$ the gain is larger and the flux moves down the barrier. The two balance at $\beta_c=2\pi/\omega$, or

$$k_BT_c=\frac{\omega}{2\pi}.$$

Restoring $\hbar$ and using $\omega=2\pi c\tilde\nu$ gives

$$T_c=\frac{\hbar\omega}{2\pi k_B}=\frac{hc\tilde\nu}{2\pi k_B}.$$

The energy quantum is $hc\tilde\nu=0.12398$ eV. Division by $2\pi$ gives $k_BT_c=0.01973$ eV, and division by $k_B=8.6173\times10^{-5}$ eV/K gives

$$T_c\simeq229\ \mathrm K .$$

The $2\pi$ in the denominator comes from the ellipse area, not from the conversion of wavenumber to energy. Without it one would obtain 1439 K, the temperature at which $k_BT$ equals the whole quantum.

$T_c$ is proportional to $\tilde\nu$ and independent of $V_0$. A 10 percent error in the frequency therefore moves it by 23 K.

## (d) A barrier of finite height

**For $V=V_0\,\mathrm{sech}^2(x/a)$, find the energy $E^*$ of maximum flux below $T_c$.**

**Answer.** Near the top $V\simeq V_0-V_0x^2/a^2$. Comparison with $\tfrac12m\omega^2x^2$ gives $\omega=\sqrt{2V_0/m}/a$. For the proton and the stated inputs, $a=0.615$ Å.

Differentiate $\theta$ with respect to $E$. The moving turning points contribute nothing, because the integrand vanishes there:

$$\frac{d\theta}{dE}=-\sqrt{2m}\int_{x_1}^{x_2}\frac{dx}{\sqrt{V_0\,\mathrm{sech}^2(x/a)-E}} .$$

Put $q=\sinh(x/a)$, so that $\mathrm{sech}^2(x/a)=1/(1+q^2)$ and $dx=a\,dq/\sqrt{1+q^2}$. The factors of $\sqrt{1+q^2}$ cancel:

$$\frac{d\theta}{dE}=-a\sqrt{2m}\int_{-q_0}^{q_0}\frac{dq}{\sqrt{V_0-E-Eq^2}}=-\pi a\sqrt{\frac{2m}{E}},\qquad q_0=\sqrt{\frac{V_0-E}{E}} .$$

The curvature relation gives $a\sqrt{2m}=2\sqrt{V_0}/\omega$. The slope is therefore $-\beta_c\sqrt{V_0/E}$. Integrating from $E=V_0$, where $\theta=0$,

$$\theta(E)=2\beta_cV_0\left(1-\sqrt{E/V_0}\right).$$

The flux is largest where $F(E)=\beta E+\theta(E)$ is smallest:

$$F'(E)=\beta-\beta_c\sqrt{V_0/E}=0\quad\Rightarrow\quad E^*=V_0\left(\frac{T}{T_c}\right)^2 .$$

Since $F''=\beta_c\sqrt{V_0}/(2E^{3/2})>0$, this is a minimum of $F$ and a maximum of the flux. It lies below the top when $T<T_c$. On cooling, the dominant energy slides continuously down the barrier.

## (e) Rate enhancement and activation energy

**Derive $\kappa$ and the apparent activation energy below $T_c$ for this barrier. Evaluate both at 150 K.**

**Answer.** Let $t=T/T_c$ and $s=\sqrt{E/V_0}$, so that $dE=2V_0s\,ds$ and $\beta_c=\beta t$. Completing the square,

$$F=\beta V_0(s^2-2ts+2t)=\beta V_0\left[(s-t)^2+2t-t^2\right].$$

The definition of $\kappa$ then gives

$$\kappa=2\beta V_0\,e^{\beta V_0(1-t)^2}\int s\,e^{-\beta V_0(s-t)^2}ds .$$

The Gaussian has variance $\sigma^2=1/(2\beta V_0)$. If $\sigma$ is small compared with both $t$ and $1-t$, the limits may be extended to infinity. The integral is then $t\sqrt{\pi/(\beta V_0)}$, and

$$\kappa\simeq2t\sqrt{\pi\beta V_0}\;e^{\beta V_0(1-t)^2}.$$

For the activation energy, take the classical rate to be a constant times $e^{-\beta V_0}$, as for a classical harmonic well. The corrected rate is then proportional to $\kappa e^{-\beta V_0}\propto\beta J$, so

$$E_a=-\frac{d\ln(\beta J)}{d\beta}=\langle E\rangle-k_BT,$$

where the average is over the flux. The Gaussian moments are $\langle s\rangle=t$ and $\langle s^3\rangle=t^3+3t\sigma^2$. The weight $s\,ds$ gives

$$\langle E\rangle=V_0\frac{\langle s^3\rangle}{\langle s\rangle}=V_0t^2+\tfrac32k_BT,\qquad E_a=V_0t^2+\tfrac12k_BT .$$

At 150 K, $t=0.655$ and $\beta_cV_0=35.47$, so $\beta V_0=35.47/0.655=54.2$. With unrounded inputs the exponent $\beta V_0(1-t)^2$ is $6.44$, and the prefactor is $2(0.655)\sqrt{\pi(54.2)}\simeq17.1$. Hence $\kappa\simeq1.07\times10^4$. The activation energy is $0.300+0.006=0.307$ eV after rounding, less than half the barrier height.

## (f) Reading a wave calculation

**Numerical solution of the Schrödinger equation for the same barrier, followed by thermal averaging, gives the values below. "Share" is the fraction of flux with $E<V_0$. Infer $T_c$ from the 150 K row, and explain what does and does not change at $T_c$.**

| $T$ (K) | $\kappa$ | $E^*$ (eV) | Share | $E_a$ (eV) |
|---|---|---|---|---|
| 150 | $1.15\times10^4$ | 0.3004 | 1.00 | 0.307 |
| 229 | 10.2 | 0.639 | 0.93 | 0.567 |
| 400 | 1.83 | 0.693 | 0.57 | 0.656 |
| 458 | 1.57 | 0.699 | 0.50 | 0.663 |
| 1000 | 1.10 | 0.722 | 0.20 | 0.684 |

**Answer.** Inverting the result of part (d),

$$T_c=\frac{T}{\sqrt{E^*/V_0}}=\frac{150\ \mathrm K}{\sqrt{0.3004/0.70}}\simeq229\ \mathrm K .$$

The transmission here came from the wave equation, so this estimate does not assume the semiclassical exponent in computing the flux. The formula for $\kappa$ in part (e) is 7 percent low relative to the wave result at 150 K, while the two activation energies agree to within 0.0002 eV.

Nothing jumps at $T_c$. Tunnelling already carries about half of the flux at 458 K, which is $2T_c$, and 93 percent at $T_c$. What changes around $T_c$ is the location of the flux: well above it, the maximum stays close to the top; well below it, the maximum descends as $T^2$. The $T^2$ law, and hence this way of inferring $T_c$, belongs to the sech-squared shape; another profile with the same curvature has a different $E^*(T)$.

At $T_c$ itself the maximum is at 0.639 eV, not at 0.70 eV. The maximum requires $d\ln P/dE=\beta$. Near the top $P$ bends over towards its ceiling of one, so $\ln P$ is less steep there than $e^{-\theta}$ predicts. The required slope is found lower down. This smooths the crossover and makes the formulas of part (e) unsuitable close to $T_c$.

## (g) When the curvature misleads

**State a condition on $\theta$ under which the top dominates deeper paths at all $T>T_c$. Then examine**

$$V=V_0\left[1-0.3(x/a)^2-0.7(x/a)^4\right],\qquad |x|\le a,$$

**with $V=0$ outside and with $V_0$, $a$ and $m$ unchanged. For this barrier $V_0/\theta(0)$ corresponds to 211.8 K.**

**Answer.** The quantity $-d\theta/dE=2\int m\,dx/p$ is the period of classical motion in the inverted barrier. Suppose it is nowhere shorter than its value at the top, $2\pi/\omega$. Integrating down from the top gives $\theta(V_0-d)\ge2\pi d/\omega=\beta_cd$. For $\beta<\beta_c$ the transmission loss then exceeds the Boltzmann gain $\beta d$ at every depth. The sech-squared barrier meets this condition, because its period $\beta_c\sqrt{V_0/E}$ grows with depth.

The second barrier is flat on top and steepens at the sides. Its curvature gives $\tfrac12m\omega^2=0.3V_0/a^2$, compared with $V_0/a^2$ before. The curvature formula therefore predicts

$$T_c=\sqrt{0.3}\times229\ \mathrm K\simeq125\ \mathrm K .$$

Now compare the path at $E=0$ directly with the top. Its exponent is $\theta(0)$, while that of the top is $\beta V_0$. The deep path wins when $\theta(0)<\beta V_0$, or $k_BT<V_0/\theta(0)$, which means below 211.8 K. Deep tunnelling has therefore overtaken the top well before the system cools to 125 K. No intermediate depth wins earlier: the inverted barrier acts as a spring that stiffens with amplitude, so its period falls with depth, and the average loss per unit depth, $\theta/d$, is smallest at $E=0$. At the level of the exponents, the top therefore loses its dominance at 211.8 K.

A saddle frequency alone thus fixes the onset of deep tunnelling only if $\theta(V_0-d)\ge\beta_cd$ at every depth. The period condition is sufficient for this. Checking either condition requires the energy profile along the path.

## (h) Use in a device problem

**The inputs are rough values for a proton hopping in Mg-doped GaN, where hydrogen passivates acceptors. Judge the importance of tunnelling at 400 K and in a 1000 K anneal, and estimate the effect of quantised motion in the starting well. Take a rough well frequency of $1000\ \mathrm{cm^{-1}}$.**

**Answer.** Both temperatures lie above $T_c$. If the barrier has the sech-squared shape of part (d), tunnelling multiplies the classical flux by 1.83 at 400 K and by 1.10 at 1000 K. These are modest corrections: at 400 K, where $k_BT=0.0345$ eV, a barrier error of 0.1 eV changes the rate by $e^{0.1/0.0345}\simeq18$.

For the well, let $u=\beta\omega_0$. Its quantum partition function is the geometric sum

$$Q=\sum_{n=0}^{\infty}e^{-u(n+1/2)}=\frac{1}{2\sinh(u/2)},$$

while the classical one is $1/u$. The rate is inversely proportional to the partition function, so quantisation multiplies it by

$$\frac{1/u}{Q}=\frac{2\sinh(u/2)}{u}.$$

At 400 K, $u=0.12398/0.03447\simeq3.60$ and the factor is 1.63. If it is combined with the barrier factor as an independent correction, the rate is about three times the classical one. $T_c$ is unchanged, for the reason given in part (a).

The barrier model takes incoming energies as continuous, whereas a bound proton has discrete levels. Their harmonic spacing is 0.124 eV, compared with a flux width of about $2V_0t\sigma\simeq0.09$ eV at 150 K, using $\sigma\simeq0.096$. This comparison alone does not give the error in the rate, which also depends on where the levels lie. The enhancements above are computed for a barrier between free regions and are not quantitative GaN rates. At 68 K the formula for $E^*$ reaches the well's zero-point energy of 0.062 eV, and below that it would place the dominant energy beneath the lowest level. This is not the true limit for a bound proton, because the sech-squared barrier has no well and its long tails keep $E^*$ high. The profile $V_0\cos^2(x/a)$ has the same height and top curvature and joins wells of $1000\ \mathrm{cm^{-1}}$. Its period is $(2/\pi)\beta_cK(1-E/V_0)$, with $K$ the complete elliptic integral of parameter $1-E/V_0$. Setting this period equal to $\beta$ puts $E^*$ at 0.10 eV at 150 K and at 0.062 eV near 136 K. The low-temperature results of parts (d) and (e) therefore cannot be carried over to a bound proton.

Changes in transverse zero-point energy, curved tunnelling paths and anharmonic coupling to the lattice are also omitted. The first can be estimated from the Hessians at the well and the saddle; the other two require the potential surface away from those points. Acceptor activation further requires hydrogen to leave its Mg partner, so the barrier for a free hop is not by itself the activation energy of the anneal. The remaining computed values are in the numerical output.

## Table of computed values

```
input unstable wavenumber: 1000 cm^-1
input barrier V0: 0.70 eV
input well wavenumber: 1000 cm^-1
proton mass: 1836.15 electron masses
angular frequency omega: 1.8837e+14 rad/s
energy quantum hbar omega: 0.12398 eV
Boltzmann constant: 8.617333e-05 eV/K
quantum divided by k_B: 1438.78 K
crossover T_c: 228.99 K
thermal energy k_B T_c: 0.01973 eV
T_c from action slope at top: 228.98 K
T_c from wave-solution peak at 150 K: 228.99 K
barrier width parameter a: 0.6148 angstrom
beta_c V0: 35.474 (no unit)
wave solution: T/K, kappa, E*/eV, share below top, E_act/eV
 100.00 2.338e+12 0.1335 1.0000 0.1378
 150.00 1.151e+04 0.3004 0.9999 0.3067
 228.99 10.2 0.6394 0.9308 0.5671
 300.00 3.152 0.6771 0.7654 0.6293
 400.00 1.826 0.6931 0.5747 0.6556
 457.98 1.573 0.6987 0.4953 0.6629
1000.00 1.102 0.7224 0.2009 0.6841
deep-tunnelling formulas: T/K, E*/eV, kappa, E_act/eV
 100.00 0.1335 2.181e+12 0.1378
 150.00 0.3004 1.074e+04 0.3068
flat-top barrier, T_c from curvature: 125.4 K
flat-top barrier, E=0 path beats top below: 211.8 K
well quantum rate factor at 400 K: 1.633 (no unit)
well zero-point energy: 0.0620 eV
E* reaches well zero-point level at: 68.1 K
T_c shift for 10 percent frequency error: 22.9 K
```
